# Delay-time statistics of Dicke superradiance

## Problem

An even number $N$ of Rb Rydberg atoms, modelled as two-level systems, is prepared in the upper level at $t=0$ in a resonant millimetre-wave cavity. Each atom couples to the mode with the same constant $g$ (vacuum Rabi frequency $2g$). The mode starts empty and loses energy at the rate $\kappa$ to a bath at zero temperature, and the model has no other decay or dephasing. With the Purcell rate $\Gamma=4g^2/\kappa$, take $\kappa\gg N\Gamma$ and eliminate the field adiabatically.

The atoms then descend the ladder of symmetric Dicke states. The state with $n$ excited atoms emits a photon after an exponentially distributed wait, independent of the other waits, at the rate

$$I_n=\Gamma\,n(N-n+1).\tag{1}$$

A *shot* is one run of this cascade, and its intensity $I(t)=I_{n(t)}$ is counted in photons per unit time. Angle brackets denote averages over shots. The delay $T$ is the time at which $n$ reaches $N/2$. Write $\Lambda=(N+1)\Gamma$.

Find the mean and variance of $T$ and, for large $N$, its distribution and the peak of $\langle I(t)\rangle$. Evaluate them for the assumed model parameters $N$ = 1000, $g/2\pi$ = 25 kHz and $\kappa/2\pi$ = 25 MHz.

## A wrong attempt

**This attempt contains a faulty line, and its answer is wrong.**

**Line 1.** For large $N$, the main part of a shot follows the rate equation $\dot n=-\Gamma n(N+1-n)$. The solution centred on $T$ is

$$n=\frac{N+1}{1+e^{\Lambda(t-T)}},\qquad I=S(t-T),\qquad S(t)=\frac{\Lambda^2}{4\Gamma}\,\mathrm{sech}^2\frac{\Lambda t}{2}.\tag{2}$$

Normalised to unit area, $S$ has centroid zero and variance $\pi^2/(3\Lambda^2)$.

**Line 2.** The solution of the rate equation with $n(0)=N$ is centred on $t_0=(\ln N)/\Lambda$.

**Line 3.** Every shot starts from $n=N$, so the averaged intensity is this same pulse: $\langle I(t)\rangle=S(t-t_0)$.

**Line 4.** The average of $S(t-T)$ over shots is the convolution of $S$ with the probability density of $T$. Centroids and variances add under convolution, so comparison with line 3 gives

$$\langle T\rangle=t_0,\qquad \frac{\pi^2}{3\Lambda^2}+\operatorname{Var}T=\frac{\pi^2}{3\Lambda^2}.$$

**Wrong answer.** The delay is $(\ln N)/\Lambda$, it has no spread on the scale $1/\Lambda$ of the pulse, and the averaged intensity peaks at $\Lambda^2/(4\Gamma)\simeq N^2\Gamma/4$.

## The symptom

The wait for the first photon is exponential with rate $I_N=N\Gamma$, so its variance is $1/(N\Gamma)^2$. The later waits are independent of it and add their own variances. Hence

$$\operatorname{Var}T\ge\frac{1}{(N\Gamma)^2}.$$

The first photon alone shifts the pulse from shot to shot by a time of the order of the pulse width. A sharp delay contradicts the rates (1) from which the attempt started.

## The faulty line

**Line 3 is at fault:** it identifies the ensemble-averaged intensity with a single-shot $\mathrm{sech}^2$ pulse. Averaging (1) gives

$$\langle I\rangle=-\frac{d\langle n\rangle}{dt}=\Gamma\Big[\langle n\rangle\big(N+1-\langle n\rangle\big)-\operatorname{Var}n\Big].\tag{3}$$

Line 3 makes $\langle n\rangle$ obey the rate equation, which amounts to dropping $\operatorname{Var}n$. Identical preparation makes this variance vanish at $t=0$, but step 4 below shows that it grows to order $N^2$, the order of the term that was kept.

## The mended derivation

### 1. Mean and variance

Number the photons by $k=N-n+1$ and put $k'=N+1-k$. The wait for photon $k$ has the mean

$$m_k=\frac{1}{\Gamma kk'}=\frac1\Lambda\left(\frac1k+\frac1{k'}\right)$$

and the variance $m_k^2$. The delay is the sum of the waits with $k=1,\dots,N/2$. Over this range $k$ and $k'$ together take each value from 1 to $N$ once. With $H_N=\sum_{j=1}^N 1/j$ and $H_N^{(2)}=\sum_{j=1}^N 1/j^2$, it follows that $\sum_{k=1}^{N/2}1/(kk')=H_N/(N+1)$ and

$$\langle T\rangle=\frac{H_N}{\Lambda},\qquad \operatorname{Var}T=\frac1{\Lambda^2}\left[H_N^{(2)}+\frac{2H_N}{N+1}\right].\tag{4}$$

For large $N$, $H_N-\ln N$ tends to Euler's constant $\gamma_E$ = 0.577 and $H_N^{(2)}$ tends to $\pi^2/6$. Therefore

$$\boxed{\langle T\rangle\simeq\frac{\ln N+\gamma_E}{N\Gamma},\qquad \operatorname{Var}T\simeq\frac{\pi^2}{6N^2\Gamma^2}}$$

With $\sigma_T=\sqrt{\operatorname{Var}T}$, the relative spread is

$$\frac{\sigma_T}{\langle T\rangle}\simeq\frac{\pi/\sqrt6}{\ln N+\gamma_E},\tag{5}$$

or 1.28$/\ln N$ to leading order in $1/\ln N$.

### 2. Distribution of the delay

Define $X=\Lambda T-\ln N$. An exponential wait $\tau$ of mean $m_k$ has $\langle e^{-s\Lambda\tau}\rangle=1/(1+s\Lambda m_k)$. For $|s|\le1/2$, independence gives

$$\langle e^{-sX}\rangle=N^s\prod_{k=1}^{N/2}\frac{1}{1+s/k+s/k'}=\left[N^s\prod_{j=1}^{N}\frac1{1+s/j}\right]\prod_{k=1}^{N/2}\left[1+\frac{s^2}{kk'+s(N+1)}\right].$$

Since $kk'\ge N\ge2$, each denominator in the last product is at least $kk'/4$. That product thus lies between 1 and $\exp[4s^2H_N/(N+1)]$ and tends to 1. By Gauss's product formula for the gamma function, the first bracket tends to

$$\int_0^\infty y^s e^{-y}\,dy=\int_{-\infty}^{\infty}e^{-sx}\,e^{-x-e^{-x}}\,dx,\qquad y=e^{-x}.$$

By the continuity theorem for moment-generating functions, the distribution of $X$ tends to the **Gumbel distribution**, with density

$$\boxed{p(x)=\exp\left(-x-e^{-x}\right)}\tag{6}$$

Its mean is $\gamma_E$ and its variance is $\pi^2/6$, in agreement with (4).

### 3. Shape of one shot

The passage between two fixed values of $n/N$, both strictly between 0 and 1, consists of order $N$ waits, each with a mean of order $1/(N\Lambda)$. Its variance is of order $1/(N\Lambda^2)$ and vanishes in units of $1/\Lambda^2$ as $N\to\infty$. Its mean tends to the integral of $dn/I_n$, which is the passage time of the rate equation. Line 1 therefore stands: each shot has the shape (2), centred on its own random delay.

### 4. Averaged intensity

Put $u=\Lambda t-\ln N$ and $z=e^{-u}$. With $y=e^{-x}$ one has $\tfrac14\mathrm{sech}^2[(u-x)/2]=yz/(y+z)^2$. Averaging (2) with the density (6) gives, for large $N$,

$$\langle I\rangle=\frac{\Lambda^2}{\Gamma}\,G(z),\qquad G(z)=\int_0^\infty\frac{yz\,e^{-y}}{(y+z)^2}\,dy=z\left[(1+z)e^zE_1(z)-1\right],\tag{7}$$

where $E_1(z)=\int_z^\infty e^{-v}\,dv/v$. The condition $G'(z)=0$ reads

$$(1+3z+z^2)\,e^zE_1(z)=2+z.$$

It places the maximum at $z_*$ = 0.719, that is $u_*$ = 0.330, with $G(z_*)$ = 0.196 in place of $1/4$.

By the addition rule of line 4, the normalised profile (7) has the variance

$$\frac{\pi^2}{3\Lambda^2}+\frac{\pi^2}{6\Lambda^2}=\frac{\pi^2}{2\Lambda^2}.$$

The same average applied to $n$ gives $\langle n\rangle/(N+1)=f(z)=ze^zE_1(z)$. Equation (3) then yields $\operatorname{Var}n=(N+1)^2[f(1-f)-G]$. At the peak this is 0.0533$\,(N+1)^2$, the term that line 3 dropped.

## Size of the error

The assumed parameters give $\Gamma$ = 628 s⁻¹ and $1/\Lambda$ = 1.59 µs. The ratio $N\Gamma/\kappa$ = 0.00400 meets the premise $\kappa\gg N\Gamma$. In the table, the mended delay statistics come from (4), and the mended properties of $\langle I\rangle$ come from the large-$N$ profile (7).

| Quantity of the model | Wrong attempt | Mended result |
|---|---|---|
| Mean delay (µs) | 11.0 | 11.9 |
| Standard deviation of the delay (µs) | 0 | 2.05 |
| Relative spread of the delay | 0 | 0.172 |
| Peak of $\langle I\rangle$ (photons per µs) | 157 | 123 |
| Time of that peak (µs) | 11.0 | 11.5 |
| Root-mean-square width of $\langle I\rangle$ (µs) | 2.88 | 3.53 |

For the relative spread, (5) gives 0.171, and its leading-order form gives 0.186.

The attempt misses the whole spread of the delay and makes the mean delay too short by 0.919 µs, or 7.7 %. It makes the peak of the averaged intensity too high by 28 % and its width too small by 18 %. The relative error of the mean delay falls as $\gamma_E/(\ln N+\gamma_E)$, whereas the errors in peak and width, set by the ratios $1/[4G(z_*)]$ and $\sqrt{2/3}$, persist as $N\to\infty$.